**Schottky lowering and thermionic current: numerical tests**

The program tests the lowering $\Delta\phi=\sqrt{e^3F/(4\pi\varepsilon_0)}$ and the current ratio $J(F)/J(0)=e^{\Delta\phi/kT}$, where $F$ is the cathode field, $T$ the temperature and $J$ the current density. It asserts that the induced surface charge gives the correct screening on the axis, image force and work, and that a numerical search finds the predicted barrier top. It also asserts that a momentum integral over the Fermi distribution reproduces the current law and its ratio. A Schrödinger solver is compared with the transmission formula for an inverted parabola, and quadrature with its thermal average. For 100 million V/m and 1800 K the output gives a lowering of 0.3795 eV and a current ratio of 11.55. With the full image barrier joined to a flat band 10 eV deep, the ratio is 11.01; the program asserts that this differs from the simple law by less than 10 %. At 1000 million V/m the same quantum model gives 1.15 times the simple ratio, while the parabola alone gives a factor of 1.63.

## Check in Python

```python
# Result under test: a field F at a hot metal cathode lowers the barrier by
#   lowering = sqrt(e^3 F / (4 pi eps0))
# and multiplies the thermionic current by exp(lowering / kT).
# Units inside: eV, nm, so a field is in V/nm. x = distance from the surface,
# energies are measured from the vacuum level at zero field.
# The simple law is compared with direct integrals and a Schroedinger solver.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, simpson
from scipy.optimize import minimize_scalar

e, m, h, hbar = const.e, const.m_e, const.h, const.hbar
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
image = coulomb / 4                                    # image energy = -image/x
wave = 2 * m * e / hbar**2 * 1e-18                     # 2m/hbar^2, 1/(eV nm^2)

field_SI = 1e8                                         # V/m
field = field_SI * 1e-9                                # V/nm
temperature = 1800.0                                   # K
work_function = 2.9                                    # eV, rough
band_depth = 10.0                                      # eV, round model value
tip_radius = 500.0                                     # nm, rough
path = 1000.0                                          # nm, rough
kT = const.k * temperature / e                         # eV


def lowering_formula(F):
    return np.sqrt(coulomb * F)


def current_ratio(F, T):
    return np.exp(lowering_formula(F) / (const.k * T / e))


# --- Image force from the induced surface charge (in units of e) ---
def surface_charge(r, d):
    return d / (2 * np.pi * (r * r + d * d)**1.5)


def attraction(d):
    # r = d*u keeps the quadrature well scaled
    f = lambda u: (surface_charge(d * u, d) * d / (d * d * (u * u + 1))**1.5
                   * 2 * np.pi * d * u * d)
    return coulomb * quad(f, 0, np.inf)[0]


for depth in (0.3, 1.0, 4.0):       # screening inside the metal, on the axis
    pot = quad(lambda r: surface_charge(r, 1.0) * 2 * np.pi * r
               / np.hypot(r, depth), 0, np.inf)[0]
    assert abs(pot * (1.0 + depth) - 1) < 1e-6
for d in (0.5, 2.0):
    assert abs(attraction(d) / (coulomb / (4 * d * d)) - 1) < 1e-6
work = quad(attraction, 2.0, np.inf)[0]
assert abs(work / (image / 2.0) - 1) < 1e-5


# --- Barrier top found numerically ---
def barrier(x, F):
    return -image / x - F * x


x_top = np.sqrt(image / field)
lowering = lowering_formula(field)
for F in (0.01, field, 1.0):
    found = minimize_scalar(lambda x: -barrier(x, F), bounds=(0.05, 30),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.x / np.sqrt(image / F) - 1) < 1e-4
    assert abs(found.fun / lowering_formula(F) - 1) < 1e-8


# --- Thermionic current from the Fermi gas, integrated over momentum ---
richardson = 4 * np.pi * m * e * const.k**2 / h**3 * 1e-4   # A/(cm^2 K^2)


def richardson_current(phi):
    return richardson * temperature**2 * np.exp(-phi / kT)


def fermi_gas_current(phi):
    mu = (band_depth - work_function) / kT
    w = phi / kT
    p0 = np.sqrt(2 * m * const.k * temperature)
    # s, t = normal and transverse momentum over p0; exp(w) only rescales
    f = lambda t, s: s * t * np.exp(w) / (np.exp(s * s + t * t - mu) + 1)
    val = dblquad(f, np.sqrt(mu + w), np.sqrt(mu + w + 35), 0, 6,
                  epsabs=1e-10, epsrel=1e-9)[0]
    return 2 * e / h**3 * 2 * np.pi * p0**4 / m * val * np.exp(-w) * 1e-4


J_zero = richardson_current(work_function)
J_field = richardson_current(work_function - lowering)
gas_zero = fermi_gas_current(work_function)
gas_field = fermi_gas_current(work_function - lowering)
assert abs(gas_zero / J_zero - 1) < 1e-5
assert abs(gas_field / J_field - 1) < 1e-5
ratio = current_ratio(field, temperature)
assert abs(gas_field / gas_zero / ratio - 1) < 1e-5
assert 11 < ratio < 12 and abs(lowering - 0.38) < 0.005


# --- Transmission from the Schroedinger equation ---
def transmission(potential, grid, energies, flat_left):
    """Integrate an outgoing wave from right to left; split it at the left."""
    def amplitude_term(x):          # k'/(2k) of the slowly varying wave
        slope = (potential(x + 1e-5) - potential(x - 1e-5)) / 2e-5
        return -slope / (4 * (energies - potential(x)))

    def momentum(x):
        return np.sqrt(wave * (energies - potential(x)))

    k_right = momentum(grid[-1])
    psi = np.ones(len(energies), dtype=complex)
    dpsi = 1j * k_right - amplitude_term(grid[-1])
    g0 = wave * (potential(grid[-1]) - energies)
    for i in range(len(grid) - 1, 0, -1):
        s = grid[i - 1] - grid[i]
        gm = wave * (potential(grid[i] + s / 2) - energies)
        g1 = wave * (potential(grid[i - 1]) - energies)
        a1 = g0 * psi
        a2 = gm * (psi + s / 2 * dpsi + s * s / 8 * a1)
        a3 = g1 * (psi + s * dpsi + s * s / 2 * a2)
        psi = psi + s * dpsi + s * s / 6 * (a1 + 2 * a2)
        dpsi = dpsi + s / 6 * (a1 + 4 * a2 + a3)
        g0 = g1
    k_left = momentum(grid[0])
    if not flat_left:
        dpsi = dpsi + amplitude_term(grid[0]) * psi
    incoming = abs((psi + dpsi / (1j * k_left)) / 2)**2
    reflected = abs((psi - dpsi / (1j * k_left)) / 2)**2
    T = k_right / (k_left * incoming)
    # flux conservation, limited by the fourth-order step error
    assert np.max(abs(T + reflected / incoming - 1)) < 3e-3
    return T


def top_quantum(F):                 # hbar*omega of the inverted parabola, eV
    return np.sqrt(2 * image / np.sqrt(image / F)**3 * 2 / wave)


curvature = 2 * image / x_top**3
step = 1e-3
numeric = -(barrier(x_top + step, field) - 2 * barrier(x_top, field)
            + barrier(x_top - step, field)) / step**2
assert abs(numeric / curvature - 1) < 1e-4
quantum = top_quantum(field)
probe = np.linspace(-0.05, 0.05, 11)
T_parabola = transmission(lambda x: -curvature * x * x / 2,
                          np.arange(-12, 12.001, 0.005), probe, False)
T_formula = 1 / (1 + np.exp(-2 * np.pi * probe / quantum))
assert np.max(abs(T_parabola - T_formula)) < 3e-3


def tunnel_factor(F):
    q = top_quantum(F) / (2 * np.pi * kT)
    return np.pi * q / np.sin(np.pi * q)


for F in (field, 1.0):
    q = top_quantum(F) / (2 * np.pi * kT)
    average = quad(lambda t: np.exp(-t) / (1 + np.exp(-t / q)), -30, 40,
                   points=[-1, 0, 1], limit=300)[0]
    assert abs(average / tunnel_factor(F) - 1) < 1e-6


def quantum_average(F, far, lowest):
    """Thermal mean transmission of the image barrier joined to a flat band."""
    start = 2 * image / (band_depth + np.sqrt(band_depth**2 - 4 * F * image))
    grid = np.concatenate([np.geomspace(start, 0.15, 60),
                           np.arange(0.155, far, 0.005)])
    above = np.linspace(lowest, 12 * kT, 401)
    T = transmission(lambda x: barrier(x, F), grid,
                     above - lowering_formula(F), True)
    return simpson(T * np.exp(-above / kT), x=above) / kT


mean_zero = quantum_average(0.0, 100.0, 0.0)
mean_field = quantum_average(field, 40.0, -0.3)
mean_high = quantum_average(1.0, 15.0, -1.5)
quantum_ratio = ratio * mean_field / mean_zero
assert abs(quantum_ratio / ratio - 1) < 0.10   # simple law good to 10 percent
assert mean_high / mean_zero > 1.10            # and worse than that at 1 V/nm


# --- Other neglected effects ---
def curved_barrier(x):              # charge outside a sphere at fixed potential
    return (-image / (x * (1 + x / (2 * tip_radius)))
            - field * x / (1 + x / tip_radius))


curved = minimize_scalar(lambda x: -curved_barrier(x), bounds=(0.1, 20),
                         method="bounded", options={"xatol": 1e-8}).fun
curved_change = np.exp((curved - lowering) / kT) - 1
# field removed at the surface by the emitted charge over the path, for electrons
# starting at rest and a fixed field at the far end of the path (an estimate)
space_field = (J_field * 1e4 / const.epsilon_0
               * np.sqrt(2 * m * path * 1e-9 / (e * field_SI)))
assert abs(curved_change) < 0.02 and space_field / field_SI < 1e-3
wrong_lowering = 2 * np.sqrt(2 * image * field)
low_field = 0.01

print(f"cathode field: {field_SI/1e6:.0f} million V/m")
print(f"cathode field, converted: {field:.2f} V/nm")
print(f"temperature: {temperature:.0f} K")
print(f"work function (rough): {work_function:.1f} eV")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print(f"e^2/(16 pi eps0): {image:.4f} eV nm")
print(f"distance of barrier top: {x_top:.3f} nm")
print(f"image energy at top: {-image/x_top:.4f} eV")
print(f"field energy at top: {-field*x_top:.4f} eV")
print(f"barrier lowering: {lowering:.4f} eV")
print(f"effective barrier: {work_function-lowering:.3f} eV")
print(f"kT: {kT:.4f} eV")
print(f"exponent lowering/kT: {lowering/kT:.3f}")
print(f"current ratio, simple law: {ratio:.2f}")
print(f"current ratio, Fermi-gas integral: {gas_field/gas_zero:.2f}")
print(f"Richardson constant: {richardson:.2f} A/(cm^2 K^2)")
print(f"current density without field: {J_zero:.2f} A/cm^2")
print(f"current density with field: {J_field:.1f} A/cm^2")
print(f"lowering at 10 million V/m: {lowering_formula(low_field):.3f} eV")
print(f"ratio at 10 million V/m: {current_ratio(low_field, temperature):.2f}")
print(f"wrong lowering, half omitted: {wrong_lowering:.3f} eV")
print(f"wrong ratio, half omitted: {np.exp(wrong_lowering/kT):.1f}")
print(f"hbar omega at barrier top: {quantum:.4f} eV")
print(f"q = hbar omega/(2 pi kT): {quantum/(2*np.pi*kT):.4f}")
print(f"tunnelling factor, parabola: {tunnel_factor(field):.4f}")
print(f"band depth in quantum model: {band_depth:.0f} eV")
print(f"quantum mean transmission, no field: {mean_zero:.3f}")
print(f"quantum mean transmission, with field: {mean_field:.3f}")
print(f"current ratio, quantum barrier: {quantum_ratio:.2f}")
print(f"quantum change of ratio: {100*(quantum_ratio/ratio-1):+.1f} %")
print(f"lowering at 1000 million V/m: {lowering_formula(1.0):.2f} eV")
print(f"parabola factor at 1000 million V/m: {tunnel_factor(1.0):.2f}")
print(f"quantum/simple ratio at 1000 million V/m: {mean_high/mean_zero:.2f}")
print(f"tip radius (rough): {tip_radius:.0f} nm")
print(f"change of current from tip curvature: {100*curved_change:+.2f} %")
print(f"path for space charge (rough): {path:.0f} nm")
print(f"field removed by space charge: {space_field:.2e} V/m")
print(f"same, share of cathode field: {100*space_field/field_SI:.4f} %")
up_field = current_ratio(1.1 * field, temperature) / ratio - 1
up_temp = current_ratio(field, temperature + 20) / ratio - 1
print(f"change of ratio, field 10 % higher: {100*up_field:+.1f} %")
print(f"change of ratio, 20 K hotter: {100*up_temp:+.1f} %")
print("all good")
```

Printed output:

```
cathode field: 100 million V/m
cathode field, converted: 0.10 V/nm
temperature: 1800 K
work function (rough): 2.9 eV
e^2/(4 pi eps0): 1.4400 eV nm
e^2/(16 pi eps0): 0.3600 eV nm
distance of barrier top: 1.897 nm
image energy at top: -0.1897 eV
field energy at top: -0.1897 eV
barrier lowering: 0.3795 eV
effective barrier: 2.521 eV
kT: 0.1551 eV
exponent lowering/kT: 2.446
current ratio, simple law: 11.55
current ratio, Fermi-gas integral: 11.55
Richardson constant: 120.17 A/(cm^2 K^2)
current density without field: 2.96 A/cm^2
current density with field: 34.1 A/cm^2
lowering at 10 million V/m: 0.120 eV
ratio at 10 million V/m: 2.17
wrong lowering, half omitted: 0.537 eV
wrong ratio, half omitted: 31.8
hbar omega at barrier top: 0.0896 eV
q = hbar omega/(2 pi kT): 0.0920
tunnelling factor, parabola: 1.0140
band depth in quantum model: 10 eV
quantum mean transmission, no field: 0.966
quantum mean transmission, with field: 0.921
current ratio, quantum barrier: 11.01
quantum change of ratio: -4.6 %
lowering at 1000 million V/m: 1.20 eV
parabola factor at 1000 million V/m: 1.63
quantum/simple ratio at 1000 million V/m: 1.15
tip radius (rough): 500 nm
change of current from tip curvature: -0.69 %
path for space charge (rough): 1000 nm
field removed by space charge: 1.30e+04 V/m
same, share of cathode field: 0.0130 %
change of ratio, field 10 % higher: +12.7 %
change of ratio, 20 K hotter: -2.7 %
all good
```
